\section*{Undamped Roothaan Iteration: A Monotone Pair Functional and Two-State Oscillation}

\section{Result}

Consider closed-shell Hartree-Fock theory with real orbitals in a finite orthonormal basis. Let $D$ be the projector on the $N$ doubly occupied orbitals, $h$ the one-electron matrix and $F(D)=h+G(D)$ the Fock matrix. Undamped Roothaan iteration takes $D_{n+1}$ as the projector on the $N$ lowest eigenvectors of $F(D_n)$, the aufbau projector. Along such a run the pair functional
\begin{equation}
B(D,D')=\mathrm{Tr}\,hD+\mathrm{Tr}\,hD'+\mathrm{Tr}\,D\,G(D')
\label{B}
\end{equation}
obeys
\begin{equation}
B(D_{n+1},D_{n+2})\le B(D_n,D_{n+1}).
\label{mono}
\end{equation}
If the gap between the highest occupied and lowest empty level also stays above a positive number, then $D_{n+2}-D_n\to0$. If, further, the limit points are isolated, the run either converges or settles into an alternation between two matrices. Monotonicity alone gives neither of the last two conclusions; both use the gap, and the last also uses the isolation of the limit points.

$B$ is symmetric and affine in each argument. Since $\mathrm{Tr}\,D=N$, writing $\mathrm{Tr}\,hD=\mathrm{Tr}\,hD\,\mathrm{Tr}\,D'/N$, and likewise for the other term, makes it bilinear. Nuclear repulsion is a constant and is left out of the algebra.

\section{Two sites and two electrons}

Take hopping $t>0$ and on-site repulsion $U>0$. In the restricted mean field each electron feels the density of the other, so $G(D)=U\,\mathrm{diag}(D_{11},D_{22})$. Let $m=D_{11}-D_{22}$ and
\begin{equation}
D(m)=\frac12\begin{pmatrix}1+m&\sqrt{1-m^2}\\ \sqrt{1-m^2}&1-m\end{pmatrix}.
\end{equation}
Site 1 holds $2D_{11}=1+m$ electrons. The Fock matrix is
\begin{equation}
F=\frac U2+\begin{pmatrix}Um/2&-t\\-t&-Um/2\end{pmatrix},
\end{equation}
with eigenvalues $U/2\pm R$, where $R=\sqrt{t^2+U^2m^2/4}$. The projector on the lower one is $\frac12[1-(F-U/2)/R]$. Reading off its diagonal gives
\begin{equation}
m'=-\frac{Um}{2R}=-\frac{Um}{\sqrt{4t^2+U^2m^2}} .
\label{map}
\end{equation}
The sign reverses because the site with more electrons is raised in energy, and the next diagonalization leaves it with less than half of the electrons. For small $m$ the multiplier is $-U/2t$.

The map can be solved for any nonzero start. With $y=1/m^2$ and $a=4t^2/U^2$, squaring and inverting (\ref{map}) gives $y'=1+ay$. If $a<1$, $y\to1/(1-a)$ and
\begin{equation}
|m|\to\sqrt{1-4t^2/U^2},
\end{equation}
with alternating sign. If $a\ge1$, $y$ grows without limit and $m\to0$. The threshold is $U=2t$.

The pair functional follows from $\mathrm{Tr}\,hD=-t\sqrt{1-m^2}$ and $\mathrm{Tr}\,DG(D')=U(1+mm')/2$:
\begin{equation}
B=-t\left(\sqrt{1-m^2}+\sqrt{1-m'^2}\right)+\frac U2(1+mm').
\end{equation}
The energy is $E(m)=B(m,m)=-2t\sqrt{1-m^2}+\frac U2(1+m^2)$. Both of its $m$-dependent terms are smallest at $m=0$. The uniform state is therefore the restricted minimum for every $U>0$, including values for which the iteration leaves it.

For $t=1$ eV and $U=3$ eV the multiplier is $-1.5$. Starting from $m=0.1$, site 1 holds 1.100, 0.852, 1.217 and 0.690 electrons in turn. The functional falls from $-0.506$ to $-0.513$ and $-0.528$ eV, while the energy rises from $-0.475$ to $-0.445$ and $-0.381$ eV. The limiting imbalance is $\sqrt{1-4/9}=0.745$. In the cycle $m'=-m$ and $\sqrt{1-m^2}=2t/U$, hence
\begin{align}
B&=-\frac{4t^2}{U}+\frac U2\,\frac{4t^2}{U^2}=-\frac{2t^2}{U}=-0.667\ \mathrm{eV},\\
E&=-\frac{4t^2}{U}+\frac U2\left(2-\frac{4t^2}{U^2}\right)=U-\frac{6t^2}{U}=1.000\ \mathrm{eV}.
\end{align}
The minimum energy is $-2t+U/2=-0.500$ eV. The cycle thus has a lower $B$ than the true solution, although each of its states has a higher energy. On the other side of the threshold, at $U=1.5$ eV with the same $t$ and start, the run converges geometrically with multiplier $-0.75$ and needs 62 steps to bring $\|D_{n+2}-D_n\|$ below $10^{-9}$.

\section{General monotonicity}

With real two-electron integrals $(pq|rs)$, let $J_{pq}(D)=\sum_{rs}(pq|rs)D_{rs}$ and $K_{pq}(D)=\sum_{rs}(pr|qs)D_{rs}$. The total density matrix is $2D$. Its Coulomb energy is $\frac12\mathrm{Tr}(2D)J(2D)=2\,\mathrm{Tr}\,DJ(D)$, and exchange between equal spins contributes $-\mathrm{Tr}\,DK(D)$. Therefore
\begin{equation}
E(D)=2\,\mathrm{Tr}\,hD+\mathrm{Tr}\,DG(D),\qquad G=2J-K,
\end{equation}
and $B(D,D)=E(D)$.

The symmetry $(pq|rs)=(rs|pq)$ gives $\mathrm{Tr}\,DJ(D')=\mathrm{Tr}\,D'J(D)$. For exchange, exchanging the names $p\leftrightarrow r$ and $q\leftrightarrow s$ in $\sum D_{pq}(pr|qs)D'_{rs}$, and using $(rp|sq)=(pr|qs)$, gives the same property. Hence
\begin{equation}
\mathrm{Tr}\,DG(D')=\mathrm{Tr}\,D'G(D).
\label{sym}
\end{equation}
It follows that
\begin{equation}
B(D_n,D)=\mathrm{Tr}\,hD_n+\mathrm{Tr}\,F(D_n)D .
\label{half}
\end{equation}
The first term is fixed during a step, so a Roothaan step minimizes $B$ over its second argument, provided that the aufbau projector minimizes $\mathrm{Tr}\,FD$.

To prove this, let $P$ be the aufbau projector of $F$ and $Q$ any projector of rank $N$. In the eigenbasis of $F$, with occupied labels $i$ and empty labels $a$, put $q_k=\langle k|Q|k\rangle$, which lies between 0 and 1. Since $\sum_kq_k=N$, the number $s=\sum_aq_a$ equals $\sum_i(1-q_i)$. With $\gamma=\varepsilon_{\rm LUMO}-\varepsilon_{\rm HOMO}$,
\begin{equation}
\mathrm{Tr}\,F(Q-P)=\sum_a\varepsilon_aq_a-\sum_i\varepsilon_i(1-q_i)\ge\gamma s .
\end{equation}
In the Frobenius norm, $\|Q-P\|^2=2N-2\mathrm{Tr}\,PQ=2N-2(N-s)=2s$, so
\begin{equation}
\mathrm{Tr}\,F(Q-P)\ge\frac{\gamma}{2}\|Q-P\|^2\ge0.
\label{gap}
\end{equation}
Minimization and symmetry now give
\begin{equation}
B(D_{n+1},D_{n+2})\le B(D_{n+1},D_n)=B(D_n,D_{n+1}),
\end{equation}
which is (\ref{mono}). In the limit $G=0$ the Fock matrix never changes, and a gapped run is stationary after one step.

\section{Why two states}

Subtracting two consecutive values of $B$, both written with $D_{n+1}$ as the fixed argument, and applying (\ref{gap}) to $F(D_{n+1})$ gives
\begin{align}
&B(D_n,D_{n+1})-B(D_{n+1},D_{n+2})\nonumber\\
&\quad=\mathrm{Tr}\,F(D_{n+1})(D_n-D_{n+2})
\ge\frac{\gamma_{n+1}}2\|D_{n+2}-D_n\|^2 .
\label{drop}
\end{align}
Here $\gamma_{n+1}$ is the gap of $F(D_{n+1})$. The rank-$N$ projectors in a finite basis form a compact set, so the continuous function $B$ is bounded below. If all gaps exceed $\gamma>0$, summing (\ref{drop}) shows that $\sum_n\|D_{n+2}-D_n\|^2$ is finite. Its terms therefore vanish. A repeating cycle of any length returns $B$ to its starting value, so every drop is zero and $D_{n+2}=D_n$: the period is one or two.

For a general run, compactness supplies a subsequence along which $(D_n,D_{n+1})\to(A,C)$. A gapped aufbau projector depends continuously on $F$, so $C$ is the aufbau projector of $F(A)$. Since $D_{n+2}$ tends to $A$ along the same subsequence, $A$ is the aufbau projector of $F(C)$. If $A=C$, this is a Hartree-Fock solution. If $A\ne C$, neither is an aufbau solution.

Convergence of the whole even subsequence needs one more argument. Suppose its limit points split into two closed sets a positive distance apart. The sequence would pass infinitely often between their neighbourhoods with steps tending to zero. It would leave infinitely many points in the region between, and these would have a limit point there, a contradiction. The limit set is therefore connected, and if its points are isolated it is a single point. The odd members then converge by continuity of the aufbau projector. Without isolation, the proof still gives vanishing two-step changes but does not exclude slow drift. Without a gap, (\ref{drop}) no longer controls those changes.

One hundred random symmetric couplings, with six basis functions and three occupied orbitals, gave 62 fixed points and 38 two-cycles. Removing the symmetry changes the outcome. With the Pauli matrices $\sigma_x,\sigma_z$, take $h=0$, $G(\sigma_x)=\sigma_z$, $G(\sigma_z)=-\sigma_x$, $G(1)=0$ and $D=\frac12(1+x\sigma_x+z\sigma_z)$. Then $F=\frac12(x\sigma_z-z\sigma_x)$, and its lower projector has $(x',z')=(z,-x)$. This quarter turn has period four although the gap is constant. The argument also uses the linearity of $G$, so it does not carry over unchanged to Kohn-Sham potentials that are nonlinear in the density.

\section{Falling functional, rising energy}

Let $d=D-D'$. Expanding $\mathrm{Tr}\,dG(d)$ and using (\ref{sym}) for its cross terms gives
\begin{equation}
B(D,D')=\frac{E(D)+E(D')}2-\frac12\mathrm{Tr}\,dG(d).
\label{identity}
\end{equation}
A large positive self-interaction of the density difference can lower $B$ while both energies are high.

For a two-cycle $(A,C)$ with $d=A-C$, inequality (\ref{gap}) applied to both Fock matrices reads
\begin{align}
\mathrm{Tr}\,F(A)(A-C)&\ge\tfrac12\gamma_A\|d\|^2,\\
\mathrm{Tr}\,F(C)(C-A)&\ge\tfrac12\gamma_C\|d\|^2 .
\end{align}
In their sum $h$ cancels, leaving the necessary condition
\begin{equation}
\frac{\mathrm{Tr}\,dG(d)}{\|d\|^2}\ge\frac{\gamma_A+\gamma_C}{2}.
\label{necessary}
\end{equation}
In the two-site cycle $d=m\sigma_z$ and $G(d)=Ud$, so the left side is $U$. The gap is $2R=\sqrt{4t^2+U^2m^2}=U$, and the condition holds with equality.

\section{Stability near a solution}

At a gapped solution, write a small change as $\delta D=\sum_{ai}x_{ai}(|a\rangle\langle i|+|i\rangle\langle a|)$. Let $\Omega_{ai}=\varepsilon_a-\varepsilon_i>0$, and define the coupling matrix $\mathcal K$ by $\langle a|G(\delta D)|i\rangle=(\mathcal Kx)_{ai}$. First-order perturbation theory mixes $|a\rangle$ into $|i\rangle$ with amplitude $\langle a|G(\delta D)|i\rangle/(\varepsilon_i-\varepsilon_a)$. Hence
\begin{equation}
x'=-\Omega^{-1}\mathcal Kx .
\end{equation}
By (\ref{sym}) $\mathcal K$ is symmetric. The step matrix is similar to the symmetric matrix $-\Omega^{-1/2}\mathcal K\Omega^{-1/2}$, so its eigenvalues $\mu$ are real.

For the energy, any two projectors satisfy
\begin{equation}
E(D')-E(D)=2\mathrm{Tr}\,F(D)(D'-D)+\mathrm{Tr}\,(D'-D)G(D'-D).
\label{echange}
\end{equation}
An orbital rotation with amplitudes $\eta x$ moves weight $\eta^2x_{ai}^2$ from $i$ to $a$ at leading order. The first trace is then $\eta^2x^T\Omega x$, and the last term is $2\eta^2x^T\mathcal Kx$. For a mode with $\mathcal Kx=-\mu\Omega x$,
\begin{equation}
\Delta E=2\eta^2(1-\mu)\,x^T\Omega x .
\end{equation}
At a minimum with positive curvature every $\mu$ is below 1. Linear instability then requires $\mu<-1$, an error that grows with alternating sign. This is the two-site case with $U>2t$. Stability of this kind concerns nearby starts and says nothing about distant ones.

\section{Carbon monoxide}

CO was started from the orbitals of $h$ alone, which omit all electron repulsion, in the cc-pVDZ basis. All three bond lengths gave a two-cycle. Energies below are in eV relative to the solution found by a second-order solver.

\begin{center}
\begin{tabular}{lrrr}
Bond length (\AA) & 1.13 & 1.80 & 2.50\\
\hline
Lower state & 255 & 326 & 352\\
Upper state & 363 & 517 & 575\\
Final $B$ & $-13.2$ & $-88.3$ & $-132.1$\\
Lowest $\mu$ & $-0.86$ & $-1.33$ & $-0.40$\\
Highest $\mu$ & 0.63 & 0.92 & 0.99
\end{tabular}
\end{center}

The smallest gap on any of these paths is 3.5 eV, so the runs are gapped. At 1.13 \AA, $B$ falls from 34.2 to $-13.2$ eV, while the energy rises in 8 of the 16 comparisons between successive iterates.

The multipliers show something that the two-site model does not. At 1.80 \AA\ the solution repels nearby starts. At 1.13 and 2.50 \AA\ all $|\mu|<1$, so it attracts them, yet the run from the distant core guess still cycles. A stable solution and a two-cycle coexist, and the starting density matters. From 6-31G to cc-pVDZ the lowest multiplier changes by at most 0.08 in magnitude, and none crosses $-1$.

At 2.50 \AA\ the dipoles of the upper and lower states are $17.0$ and $-11.3$ $e$\,\AA, respectively, positive when electrons are displaced towards carbon. The difference, 28.3 $e$\,\AA, is as large as that of $28.3/2.50=11.3$ electrons moved by one bond length. This measures the size of the change and does not count electrons, since the orbitals need not be centred on the nuclei. The distance $\|d\|=3.162$ gives $s=\|d\|^2/2=5.00$, so the occupied weight replaced at each step equals that of five of the seven orbitals. The coupling in (\ref{necessary}) is 119 eV against a mean gap of 4.3 eV. Identity (\ref{identity}) then gives, relative to the solution,
\begin{equation}
B=\frac{575.1+352.2}{2}-\frac{119.16\times10.00}{2}\approx-132\ \mathrm{eV}.
\end{equation}
The two-cycles persist at all three lengths in cc-pVTZ and in aug-cc-pVDZ, which adds diffuse functions. The tabulated energies are not converged with respect to the basis: between cc-pVDZ and these two sets the state energies shift by up to about 40 eV and $B$ by up to 9 eV. The multipliers shift by less than 0.08, and none crosses $-1$ or $+1$; the highest one at 2.50 \AA\ stays between 0.985 and 0.987. At 2.50 \AA\ the dipoles of the two states change by less than 2\% in cc-pVTZ and by up to 5\% in aug-cc-pVDZ. The existence of the cycles and the local stability are thus firmer than the energies of the cycling states.

These charge states belong to the iteration and are not predicted states of the molecule. The solution itself is also physically poor at 2.50 \AA: it lies 5.3 eV above two free atoms treated by unrestricted Hartree-Fock in the same basis. Electron correlation is absent from both energies beyond the exchange treatment.

\section{Removing the cycle}

Diagonalize $F(D_n)-bD_n$ instead, with $b>0$, and let $d=D_{n+1}-D_n$. The minimum property gives $\mathrm{Tr}[F(D_n)-bD_n]d\le0$. Since $\mathrm{Tr}\,D_nd=\mathrm{Tr}\,D_nD_{n+1}-N=-\frac12\|d\|^2$, this means $2\mathrm{Tr}\,F(D_n)d\le-b\|d\|^2$. Let $\lambda$ be the largest eigenvalue of $G$ on traceless symmetric matrices. Equation (\ref{echange}) then yields
\begin{equation}
E(D_{n+1})-E(D_n)\le-(b-\lambda)\|d\|^2 .
\end{equation}
For $b>\lambda$ the energy falls whenever $D$ changes, and a two-cycle is impossible. Because the shift lowers the occupied levels, the orbital order of the final unshifted $F$ must still be inspected.

The condition is sufficient, not necessary, and it can be costly. Near a solution the shifted step is $x'=(\Omega+b)^{-1}(b-\mathcal K)x$. In the two-site model with $U=3$ eV, $\Omega=2t=2$ eV and $\mathcal K=-\mu\Omega=3$ eV. With $b$ in eV the factor is $(b-3)/(b+2)$, which lies between $-1$ and 1 for every $b>0.5$ eV, so convergence near the solution needs much less than $\lambda$. The shift $b=3.15$ eV, just above $\lambda=3$ eV, gives the factor $0.15/5.15=0.03$, and the run ends in 7 steps. For CO at 2.50 \AA, $\lambda=336$ eV in cc-pVDZ. This bound belongs to the basis as much as to the molecule: it is 371 eV in aug-cc-pVDZ and 720 eV in cc-pVTZ. A shift of 353 eV leads from the same core guess to the energy of the reference solution, but takes 897 steps to bring the step length below $10^{-9}$: when $b$ is much larger than $\Omega$ and the coupling of a mode, its factor is close to 1. This count matches the slowest nondegenerate mode, whose factor is 0.980. The slowest modes of all form a degenerate pair that breaks the axial symmetry and is absent from the symmetric core guess; their factor is 0.9995, or about 2100 steps for each factor $e$. A shift of 40 eV, far below $\lambda$, reaches the same energy from the core guess in about 150 steps at a tolerance of $10^{-8}$ on the two-step change, while 15 eV still ends in a two-cycle.

\section*{Calculated quantities}
\begin{verbatim}
model: hopping 1.0 eV, repulsion 3.0 eV
electrons on site 1, steps 0-7: 1.100 0.852 1.217 0.690 1.421 0.466 1.625 0.316
B, steps 0-5 (eV): -0.5062 -0.5134 -0.5279 -0.5535 -0.5899 -0.6268
E, steps 0-5 (eV): -0.4750 -0.4449 -0.3815 -0.2577 -0.0474 0.2376
multiplier at uniform state: -1.5000
final imbalance D11-D22: 0.7454
final B -0.6667 eV, final E 1.0000 eV
lowest restricted energy: -0.5000 eV
gap in the cycle: 3.0000 eV
repulsion 1.5 eV: fixed point, 62 steps
model shift bound 3.000 eV, used 3.150 eV, 7 steps
100 random symmetric runs: 62 fixed, 38 two-cycles, 0 unfinished
antisymmetric control: two-step distance 1.414, four-step 0e+00
CO 1.13 A cc-pVDZ: two-cycle, 17 steps, E rose 8 times
  distance one-step 2.9469, two-step 3.5e-10
  gap: least on path 4.603 eV, at solution 19.128 eV
  B minus solution E: first 34.178, last -13.215 eV
  last two E minus solution E: 255.393, 362.780 eV
  last two dipoles: -6.034, 8.847 e*A; solution -0.050 e*A
  multipliers: lowest -0.862, highest 0.631; lowest shifts +0.076 from 6-31G
  coupling along cycle 74.228 eV, mean gap 6.988 eV
CO 1.80 A cc-pVDZ: two-cycle, 14 steps, E rose 7 times
  distance one-step 3.1565, two-step 1.4e-10
  gap: least on path 4.453 eV, at solution 12.304 eV
  B minus solution E: first -33.094, last -88.312 eV
  last two E minus solution E: 516.530, 325.729 eV
  last two dipoles: 13.059, -8.683 e*A; solution -0.631 e*A
  multipliers: lowest -1.326, highest 0.921; lowest shifts -0.065 from 6-31G
  coupling along cycle 102.260 eV, mean gap 6.079 eV
CO 2.50 A cc-pVDZ: two-cycle, 10 steps, E rose 5 times
  distance one-step 3.1621, two-step 4.5e-10
  gap: least on path 3.466 eV, at solution 11.112 eV
  B minus solution E: first -51.213, last -132.109 eV
  last two E minus solution E: 575.127, 352.155 eV
  last two dipoles: 17.010, -11.325 e*A; solution -0.293 e*A
  multipliers: lowest -0.404, highest 0.986; lowest shifts +0.008 from 6-31G
  coupling along cycle 119.160 eV, mean gap 4.317 eV
CO 2.50 A shift bound 335.98 eV, used 352.78 eV
  shifted run: 897 steps, last distance 9.9e-10
  its final E minus solution E: 0.0000 eV
  RHF solution minus free UHF atoms: 5.31 eV
CO 2.50 A cc-pVTZ: two-cycle, 10 steps, two-step 6.8e-08
  dipoles -11.475, 17.250 e*A; shifts from DZ -0.150, +0.240 e*A
  last B shifts from DZ by -9.259 eV
\end{verbatim}
